# Kinetic temperature of a collisionless gas between hot and cold plates: verification in Python

```python
# Result under test: a collisionless monatomic gas between parallel, fully
# accommodating plates at T_COLD and T_HOT has, in the steady state, the uniform
# kinetic temperature m<v^2>/(3k) = sqrt(T_COLD*T_HOT).
# Scaled units of the simulation: gap width = 1, velocity in sqrt(kelvin), so
# that k*T/m becomes T.  x = 0 is the cold plate and x = 1 the hot plate.
# accommodation = fraction of wall hits re-emitted diffusely (rest specular).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

T_COLD, T_HOT, T_START = 100.0, 400.0, 300.0
BATCHES, BINS = 30, 10
MEAN_FLIGHT = np.sqrt(np.pi / 2) * (T_COLD**-0.5 + T_HOT**-0.5) / 2


def temperature_by_quadrature(t_cold, t_hot):
    """Normal and total kinetic temperature from the two emitted streams."""
    density = normal = total = 0.0
    for t in (t_cold, t_hot):
        top = 12 * np.sqrt(t)

        def moment(power):
            return quad(lambda v: v**power * np.exp(-v * v / (2 * t)), 0, top)[0]

        flux = moment(1)              # both streams scaled to equal flux
        transverse = moment(2) / moment(0)
        density += moment(0) / flux
        normal += moment(2) / flux
        total += (moment(2) + 2 * transverse * moment(0)) / (3 * flux)
    return normal / density, total / density


def simulate(count, acc_cold, acc_hot, seed, flux_weighted=True,
             warm_flights=150, snapshots=40, spacing=5):
    """Event-driven flights; returns per-atom snapshot means and binned sums."""
    rng = np.random.default_rng(seed)
    x = rng.random(count)
    vx, vy, vz = rng.standard_normal((3, count)) * np.sqrt(T_START)

    def advance(duration):
        left = np.full(count, duration)
        active = np.arange(count)
        while active.size:
            speed = vx[active]
            to_hot = speed > 0
            t_hit = np.where(to_hot, 1 - x[active], x[active]) / np.abs(speed)
            hits = t_hit <= left[active]
            free = active[~hits]
            x[free] += vx[free] * left[free]
            active, hot = active[hits], to_hot[hits]
            left[active] -= t_hit[hits]
            x[active] = hot
            vx[active] = -vx[active]
            chance = np.where(hot, acc_hot, acc_cold)
            diffuse = rng.random(active.size) < chance
            who, hot_d = active[diffuse], hot[diffuse]
            width = np.where(hot_d, np.sqrt(T_HOT), np.sqrt(T_COLD))
            if flux_weighted:
                out = width * np.sqrt(2 * rng.standard_exponential(who.size))
            else:
                out = width * np.abs(rng.standard_normal(who.size))
            vx[who] = np.where(hot_d, -out, out)
            vy[who] = width * rng.standard_normal(who.size)
            vz[who] = width * rng.standard_normal(who.size)

    names = ("total", "normal", "heat", "cross_energy", "cross", "fourth", "up")
    sums = {name: np.zeros(count) for name in names}
    bin_count = np.zeros(BATCHES * BINS)
    bin_temp = np.zeros(BATCHES * BINS)
    batch = np.arange(count) * BATCHES // count
    advance(warm_flights * MEAN_FLIGHT)
    for _ in range(snapshots):
        advance(spacing * MEAN_FLIGHT)
        v2 = vx**2 + vy**2 + vz**2
        values = (v2 / 3, vx**2, -vx * v2 / 2, np.abs(vx) * v2 / 4,
                  np.abs(vx), vx**4, vx > 0)
        for name, value in zip(names, values):
            sums[name] += value / snapshots
        cell = np.clip((x * BINS).astype(int), 0, BINS - 1) + BINS * batch
        bin_count += np.bincount(cell, minlength=BATCHES * BINS)
        bin_temp += np.bincount(cell, weights=v2 / 3, minlength=BATCHES * BINS)
    shape = (BATCHES, BINS)
    return sums, bin_count.reshape(shape), bin_temp.reshape(shape)


def mean_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def ratio_error(top, bottom, power=1):
    """Ratio of means, with its error from independent batches of atoms."""
    a = top.reshape(BATCHES, -1).mean(axis=1)
    b = bottom.reshape(BATCHES, -1).mean(axis=1)
    spread = (a / b**power).std(ddof=1) / np.sqrt(BATCHES)
    return a.mean() / b.mean()**power, spread


def partial_temperature(acc_cold, acc_hot):
    w_cold, w_hot = acc_cold * (2 - acc_hot), acc_hot * (2 - acc_cold)
    return ((w_cold * T_COLD**0.5 + w_hot * T_HOT**0.5)
            / (w_cold * T_COLD**-0.5 + w_hot * T_HOT**-0.5))


def bgk_profile(knudsen, cells=40):
    """Temperature profile and heat flux with relaxation-time collisions.
    Collision rate = mean speed at 200 K / (knudsen * gap)."""
    log_v = np.linspace(np.log(1e-5), np.log(180.0), 160)
    v = np.exp(log_v)
    w = v * (log_v[1] - log_v[0])
    rate = np.sqrt(8 * 200.0 / np.pi) / knudsen
    depth = rate / (cells * v)
    decay, mean_decay = np.exp(-depth), -np.expm1(-depth) / depth
    density, temp = np.ones(cells), np.full(cells, 200.0)
    flux_cold = 1.0

    def emitted(flux, t):
        g = flux * np.exp(-v * v / (2 * t)) / t
        return np.array([g, 2 * t * g])

    for _ in range(6000):
        t = temp[:, None]
        local = density[:, None] * np.exp(-v * v / (2 * t)) / np.sqrt(2 * np.pi * t)
        source = np.stack([local, 2 * t * local], axis=1)
        average = np.zeros_like(source)
        edge_up = np.zeros((cells + 1, 2, v.size))
        edge_down = np.zeros_like(edge_up)
        g = edge_up[0] = emitted(flux_cold, T_COLD)
        for i in range(cells):
            excess = g - source[i]
            average[i] += source[i] + excess * mean_decay
            g = edge_up[i + 1] = source[i] + excess * decay
        g = edge_down[cells] = emitted(np.sum(w * v * g[0]), T_HOT)
        for i in range(cells - 1, -1, -1):
            excess = g - source[i]
            average[i] += source[i] + excess * mean_decay
            g = edge_down[i] = source[i] + excess * decay
        flux_cold = np.sum(w * v * g[0])
        new_density = average[:, 0] @ w
        new_temp = (average[:, 0] @ (w * v * v) + average[:, 1] @ w) / (3 * new_density)
        scale = new_density.mean()
        new_density = new_density / scale
        flux_cold /= scale
        change = max(np.abs(new_temp - temp).max(),
                     100 * np.abs(new_density - density).max())
        density, temp = new_density, new_temp
        if change < 1e-6:
            break
    assert change < 1e-6
    net = edge_down - edge_up
    heat = (net[:, 0] @ (w * v**3) + net[:, 1] @ (w * v)) / (2 * scale)
    assert np.ptp(heat) < 1e-3 * heat.mean()      # energy is conserved
    return temp, heat.mean()


# --- moments by quadrature, several temperature pairs
for pair in ((T_COLD, T_HOT), (50.0, 700.0), (290.0, 310.0)):
    for value in temperature_by_quadrature(*pair):
        assert abs(value - np.sqrt(pair[0] * pair[1])) < 1e-5
quad_normal, quad_total = temperature_by_quadrature(T_COLD, T_HOT)
t_geo = np.sqrt(T_COLD * T_HOT)

# --- main simulation; limits are multiples of the statistical error
atoms = 30000
sums, bin_count, bin_temp = simulate(atoms, 1.0, 1.0, seed=11)
total, total_err = mean_error(sums["total"])
normal, normal_err = mean_error(sums["normal"])
heat, heat_err = mean_error(sums["heat"])
up, up_err = mean_error(sums["up"])
crossing, crossing_err = ratio_error(sums["cross_energy"], sums["cross"])
kurtosis, kurtosis_err = ratio_error(sums["fourth"], sums["normal"], 2)
up_formula = T_HOT**0.5 / (T_COLD**0.5 + T_HOT**0.5)
kurtosis_formula = 3 * ((T_COLD + T_HOT) / t_geo - 1)
heat_formula = 2 * np.sqrt(2 / np.pi) * t_geo * (T_HOT**0.5 - T_COLD**0.5)
assert abs(total - t_geo) < 4 * total_err < 3
assert abs(normal - t_geo) < 4 * normal_err < 6
assert abs(heat - heat_formula) < 4 * heat_err < 0.1 * heat_formula
assert abs(up - up_formula) < 4 * up_err < 0.02
assert abs(crossing - (T_COLD + T_HOT) / 2) < 4.5 * crossing_err < 6
assert abs(kurtosis - kurtosis_formula) < 4.5 * kurtosis_err < 0.5

profile = bin_temp.sum(axis=0) / bin_count.sum(axis=0)
profile_err = (bin_temp / bin_count).std(axis=0, ddof=1) / np.sqrt(BATCHES)
share = bin_count / bin_count.sum(axis=1, keepdims=True) * BINS
share_err = share.std(axis=0, ddof=1) / np.sqrt(BATCHES)
assert np.all(np.abs(profile - t_geo) < 4.5 * profile_err)
assert np.all(np.abs(share.mean(axis=0) - 1) < 4.5 * share_err)

# --- incomplete accommodation, and the faulty emission rule
half, _, _ = simulate(10000, 0.5, 0.5, seed=12)
half_t, half_err = mean_error(half["total"])
half_q, half_q_err = mean_error(half["heat"])
assert abs(half_t - partial_temperature(0.5, 0.5)) < 4 * half_err < 6
assert abs(half_q - heat_formula * 0.5 / 1.5) < 4 * half_q_err
uneven, _, _ = simulate(10000, 1.0, 0.5, seed=13)
uneven_t, uneven_err = mean_error(uneven["total"])
uneven_formula = partial_temperature(1.0, 0.5)
assert abs(uneven_t - uneven_formula) < 4 * uneven_err < 6
faulty, _, _ = simulate(10000, 1.0, 1.0, seed=14, flux_weighted=False)
faulty_t, faulty_err = mean_error(faulty["total"])
faulty_normal = faulty["normal"].mean()
assert faulty_t + 5 * faulty_err < t_geo

# --- helium example in SI units
gap, pressure, diameter, emissivity = 100e-6, 1.0, 0.22e-9, 0.05
mass = const.value("alpha particle mass") + 2 * const.m_e
number = pressure / (const.k * t_geo)
unit_speed = np.sqrt(const.k / mass)
flux_unit = number * const.k * unit_speed
q_formula = (2 * pressure * np.sqrt(2 * const.k / (np.pi * mass))
             * (T_HOT**0.5 - T_COLD**0.5))
assert abs(heat * flux_unit - q_formula) < 4 * heat_err * flux_unit
free_path = 1 / (np.sqrt(2) * np.pi * diameter**2 * number)
knudsen = free_path / gap
q_black = const.sigma * (T_HOT**4 - T_COLD**4)
q_grey = q_black * emissivity / (2 - emissivity)

# --- collisions: free limit, the example, and frequent collisions
free_t, free_q = bgk_profile(1e6)
assert np.abs(free_t - t_geo).max() < 0.01
assert abs(free_q / heat_formula - 1) < 1e-3
real_t, real_q = bgk_profile(knudsen)
fine_t, _ = bgk_profile(knudsen, cells=80)
deviation = np.abs(real_t - t_geo).max()
mesh_shift = abs(np.abs(fine_t - t_geo).max() - deviation)
assert deviation < 10 and mesh_shift < 0.5
mid = {}
for kn in (10.0, 1.0, 0.1):
    temp, _ = bgk_profile(kn)
    mid[kn] = (temp[19] + temp[20]) / 2
assert 225 < mid[0.1] < 250

print(f"plate temperatures: {T_COLD:.0f} K and {T_HOT:.0f} K")
print(f"geometric mean: {t_geo:.3f} K")
print(f"quadrature, normal temperature: {quad_normal:.5f} K")
print(f"quadrature, total temperature: {quad_total:.5f} K")
print(f"simulated atoms: {atoms}, starting temperature {T_START:.0f} K")
print("warm-up 150 mean flights, then 40 snapshots 5 mean flights apart")
print(f"simulated kinetic temperature: {total:.2f} +- {total_err:.2f} K")
print(f"simulated normal temperature: {normal:.2f} +- {normal_err:.2f} K")
print("profile, cold to hot, bins 1-5 (K):", *[f"{t:.1f}" for t in profile[:5]])
print("profile, cold to hot, bins 6-10 (K):", *[f"{t:.1f}" for t in profile[5:]])
print(f"largest standard error of a bin: {profile_err.max():.2f} K")
print(f"largest density deviation of a bin: "
      f"{100 * np.abs(share.mean(axis=0) - 1).max():.2f} %")
print(f"largest standard error of bin density: {100 * share_err.max():.2f} %")
print(f"fraction of atoms from cold plate, simulated: {up:.4f} +- {up_err:.4f}")
print(f"fraction of atoms from cold plate, formula: {up_formula:.4f}")
print(f"fourth-moment ratio, simulated: {kurtosis:.2f} +- {kurtosis_err:.2f}")
print(f"fourth-moment ratio, formula: {kurtosis_formula:.2f} (Maxwellian: 3)")
print(f"crossing-averaged temperature: {crossing:.2f} +- {crossing_err:.2f} K")
print(f"half-Gaussian emission (faulty), total: {faulty_t:.1f} +- {faulty_err:.1f} K")
print(f"half-Gaussian emission (faulty), normal: {faulty_normal:.1f} K")
print(f"accommodation 0.5/0.5, simulated: {half_t:.2f} +- {half_err:.2f} K")
print(f"its heat flux / full-accommodation formula: {half_q / heat_formula:.3f}"
      f" +- {half_q_err / heat_formula:.3f}")
print(f"accommodation cold 1, hot 0.5, simulated: {uneven_t:.2f} +- {uneven_err:.2f} K")
print(f"accommodation cold 1, hot 0.5, formula: {uneven_formula:.2f} K")
print(f"helium: gap {gap * 1e6:.0f} um, pressure {pressure:.1f} Pa")
print(f"helium atomic mass: {mass:.4e} kg")
print(f"number density: {number:.3e} m^-3")
print(f"mean flight time: {MEAN_FLIGHT * gap / unit_speed * 1e9:.1f} ns")
print(f"gas heat flux, formula: {q_formula:.1f} W/m^2")
print(f"gas heat flux, simulated: {heat * flux_unit:.1f} +- "
      f"{heat_err * flux_unit:.1f} W/m^2")
print(f"rough atomic diameter: {diameter * 1e9:.2f} nm")
print(f"mean free path: {free_path * 1e3:.2f} mm")
print(f"Knudsen number (free path / gap): {knudsen:.1f}")
print(f"BGK, free limit, largest deviation: {np.abs(free_t - t_geo).max():.5f} K")
print(f"BGK, example, cold-side and hot-side cell: {real_t[0]:.2f}, {real_t[-1]:.2f} K")
print(f"BGK, example, largest deviation of a cell mean from 200 K: {deviation:.2f} K")
print(f"change of that deviation, 40 to 80 cells: {mesh_shift:.3f} K")
print(f"BGK, example, heat flux change: {100 * (real_q / free_q - 1):.2f} %")
for kn, value in mid.items():
    print(f"BGK midplane temperature at Knudsen number {kn:g}: {value:.1f} K")
print(f"radiation between black plates: {q_black:.0f} W/m^2")
print(f"radiation, both plates at emissivity {emissivity:.2f}: {q_grey:.1f} W/m^2")
print("no test failed")
```

It prints:

```
plate temperatures: 100 K and 400 K
geometric mean: 200.000 K
quadrature, normal temperature: 200.00000 K
quadrature, total temperature: 200.00000 K
simulated atoms: 30000, starting temperature 300 K
warm-up 150 mean flights, then 40 snapshots 5 mean flights apart
simulated kinetic temperature: 200.01 +- 0.25 K
simulated normal temperature: 200.15 +- 0.36 K
profile, cold to hot, bins 1-5 (K): 198.6 200.3 199.6 199.6 199.7
profile, cold to hot, bins 6-10 (K): 201.3 199.7 199.6 201.8 199.9
largest standard error of a bin: 0.86 K
largest density deviation of a bin: 0.31 %
largest standard error of bin density: 0.31 %
fraction of atoms from cold plate, simulated: 0.6665 +- 0.0005
fraction of atoms from cold plate, formula: 0.6667
fourth-moment ratio, simulated: 4.51 +- 0.01
fourth-moment ratio, formula: 4.50 (Maxwellian: 3)
crossing-averaged temperature: 249.87 +- 0.49 K
half-Gaussian emission (faulty), total: 146.8 +- 1.0 K
half-Gaussian emission (faulty), normal: 28.4 K
accommodation 0.5/0.5, simulated: 200.61 +- 0.50 K
its heat flux / full-accommodation formula: 0.324 +- 0.007
accommodation cold 1, hot 0.5, simulated: 142.81 +- 0.33 K
accommodation cold 1, hot 0.5, formula: 142.86 K
helium: gap 100 um, pressure 1.0 Pa
helium atomic mass: 6.6465e-27 kg
number density: 3.621e+20 m^-3
mean flight time: 206.2 ns
gas heat flux, formula: 727.3 W/m^2
gas heat flux, simulated: 727.5 +- 2.9 W/m^2
rough atomic diameter: 0.22 nm
mean free path: 12.84 mm
Knudsen number (free path / gap): 128.4
BGK, free limit, largest deviation: 0.00151 K
BGK, example, cold-side and hot-side cell: 197.41, 203.71 K
BGK, example, largest deviation of a cell mean from 200 K: 3.71 K
change of that deviation, 40 to 80 cells: 0.047 K
BGK, example, heat flux change: -0.43 %
BGK midplane temperature at Knudsen number 10: 203.5 K
BGK midplane temperature at Knudsen number 1: 213.4 K
BGK midplane temperature at Knudsen number 0.1: 237.8 K
radiation between black plates: 1446 W/m^2
radiation, both plates at emissivity 0.05: 37.1 W/m^2
no test failed
```
